# Ballistic Contact Conductance of a Monolayer with an Elliptical Band: a numerical check

```python
"""Ballistic conductance of a monolayer with an elliptical parabolic band.

Result under test: at fixed density n the conductance per contact width is
    G_light/W = (g/(2 pi)) (1/pi) sqrt(4 pi n/g) (m_heavy/m_light)**(1/4)
and G_heavy/W has the inverse mass factor, so G_light/G_heavy is
sqrt(m_heavy/m_light), which is sqrt(6) for a mass ratio of six.
Atomic units inside the program: hbar = e = electron mass = 1.
g: spin degeneracy; x: light axis; y: heavy axis; W: contact width;
theta: angle between the normal to the contact edge and the light axis;
for oblique angles the channel is taken to be much wider than it is long.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR = BOHR_M / const.angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e / HARTREE
# atomic unit of conductance per width, expressed in mS/um
G_UNIT = const.e**2 / const.hbar / BOHR_M * 1e-3

g = 2
m_light, m_heavy = 0.2, 1.2
density_cm2 = 1e13
temperature = 300.0
density = density_cm2 * 1e4 * BOHR_M**2
root_ratio = np.sqrt(m_heavy / m_light)

# Closed formulas at zero temperature
fermi = 2 * np.pi * density / (g * np.sqrt(m_light * m_heavy))
k_iso = np.sqrt(4 * np.pi * density / g)
kx_f = k_iso * (m_light / m_heavy)**0.25
ky_f = k_iso * (m_heavy / m_light)**0.25
g_light = g / (2 * np.pi) * ky_f / np.pi
g_heavy = g / (2 * np.pi) * kx_f / np.pi
g_iso = g / (2 * np.pi) * k_iso / np.pi


def k_mesh(mu, kt, points):
    """Square midpoint mesh, the same for both axes."""
    k_max = np.sqrt(2 * m_heavy * (mu + 25 * kt))
    step = 2 * k_max / points
    k = -k_max + (np.arange(points) + 0.5) * step
    return k[:, None], k[None, :], step


def forward_sum(theta, mu, kt, weight=None, points=1600):
    """Linear-response current per width from all forward-moving states."""
    kx, ky, step = k_mesh(mu, kt, points)
    energy = kx**2 / (2 * m_light) + ky**2 / (2 * m_heavy)
    velocity = (kx / m_light * np.cos(theta)
                + ky / m_heavy * np.sin(theta))
    velocity = np.maximum(velocity, 1e-12)
    thermal = 1 / (4 * kt * np.cosh((energy - mu) / (2 * kt))**2)
    integrand = velocity * thermal
    if weight is not None:
        integrand = integrand * weight(velocity)
    return g / (4 * np.pi**2) * integrand.sum() * step**2


def angle_formula(theta):
    extent = np.sqrt((kx_f * np.sin(theta))**2
                     + (ky_f * np.cos(theta))**2)
    return g / (2 * np.pi) * extent / np.pi


# Low-temperature sums against the formula, for several directions
kt_cold = KB * 20.0
cold = {}
for degrees in (0, 30, 60, 90):
    angle = np.radians(degrees)
    cold[degrees] = forward_sum(angle, fermi, kt_cold)
    assert abs(cold[degrees] / angle_formula(angle) - 1) < 3e-3
cold_ratio = cold[0] / cold[90]
assert abs(cold_ratio / root_ratio - 1) < 3e-3
valley_ratio = (cold[0] + 2 * cold[60]) / (cold[90] + 2 * cold[30])
assert 1 < valley_ratio < 1.05

# Mode count in a hard-wall strip by diagonalization
strip_width = 3000.0 / BOHR
sites = 2999
spacing = strip_width / (sites + 1)


def count_modes(transverse_mass):
    hop = 1 / (2 * transverse_mass * spacing**2)
    levels = eigh_tridiagonal(
        np.full(sites, 2 * hop), np.full(sites - 1, -hop),
        eigvals_only=True, select="v", select_range=(-1e-9, fermi))
    return len(levels)


modes_light = count_modes(m_heavy)
modes_heavy = count_modes(m_light)
# a whole number of modes can differ from the smooth count by about one
assert abs(modes_light - strip_width * ky_f / np.pi) < 1.2
assert abs(modes_heavy - strip_width * kx_f / np.pi) < 1.2

# Room temperature at the same density
kt = KB * temperature
mu = kt * np.log(np.expm1(fermi / kt))
kx, ky, step = k_mesh(mu, kt, 1600)
energy = kx**2 / (2 * m_light) + ky**2 / (2 * m_heavy)
occupation = 0.5 * (1 - np.tanh((energy - mu) / (2 * kt)))
density_sum = g / (4 * np.pi**2) * occupation.sum() * step**2
assert abs(density_sum / density - 1) < 1e-3
thermal_factor = quad(
    lambda e: np.sqrt(e / fermi) / (4 * kt * np.cosh((e - mu) / (2 * kt))**2),
    0, mu + 40 * kt, points=[mu], limit=200)[0]
warm_light = forward_sum(0, mu, kt)
warm_heavy = forward_sum(np.pi / 2, mu, kt)
assert abs(warm_light / (g_light * thermal_factor) - 1) < 2e-3
assert abs(warm_heavy / (g_heavy * thermal_factor) - 1) < 2e-3

# Abrupt potential step with the same band masses on both sides:
# transmission depends on longitudinal energy alone
step_depth = 1.0 / HARTREE


def step_transmission(e):
    a, b = np.sqrt(e), np.sqrt(e + step_depth)
    return 4 * a * b / (a + b)**2


step_light = forward_sum(
    0, mu, kt, lambda v: step_transmission(m_light * v**2 / 2))
step_heavy = forward_sum(
    np.pi / 2, mu, kt, lambda v: step_transmission(m_heavy * v**2 / 2))
step_ratio = step_light / step_heavy
assert abs(step_ratio / root_ratio - 1) < 3e-3

# Rectangular tunnel barrier: transmission also depends on mass
barrier = 0.3 / HARTREE
thickness = 10.0 / BOHR


def tunnel(e, mass):
    kappa = np.sqrt(2 * mass * (barrier - e) + 0j)
    term = ((barrier * np.sinh(kappa * thickness))**2
            / (4 * e * (barrier - e)))
    return 1 / (1 + term.real)


def tunnel_by_integration(e, mass):
    k = np.sqrt(2 * mass * e)
    start = np.array([1.0 + 0j, 1j * k])
    solution = solve_ivp(
        lambda x, y: [y[1], 2 * mass * (barrier - e) * y[0]],
        (thickness, 0), start, rtol=1e-9, atol=1e-11)
    psi, slope = solution.y[:, -1]
    return 1 / abs((psi + slope / (1j * k)) / 2)**2


for mass in (m_light, m_heavy):
    for e in (0.5 * fermi, fermi, 1.5 * barrier):
        assert abs(tunnel_by_integration(e, mass) / tunnel(e, mass) - 1) < 1e-5
below_top = np.linspace(0.01, 0.99, 99) * barrier
assert np.all(tunnel(below_top, m_light) > tunnel(below_top, m_heavy))


def barrier_pair(points):
    light = forward_sum(
        0, mu, kt, lambda v: tunnel(m_light * v**2 / 2, m_light), points)
    heavy = forward_sum(
        np.pi / 2, mu, kt,
        lambda v: tunnel(m_heavy * v**2 / 2, m_heavy), points)
    return light, heavy


barrier_light, barrier_heavy = barrier_pair(1600)
coarse_light, coarse_heavy = barrier_pair(800)
barrier_ratio = barrier_light / barrier_heavy
mesh_shift = coarse_light / coarse_heavy / barrier_ratio - 1
assert barrier_ratio > root_ratio
assert abs(mesh_shift) < 5e-3

# Diffusive limit with isotropic scattering time: weight v squared
diffusive_ratio = (forward_sum(0, mu, kt, lambda v: v)
                   / forward_sum(np.pi / 2, mu, kt, lambda v: v))
assert abs(diffusive_ratio / (m_heavy / m_light) - 1) < 3e-3

# Series estimate for a channel with scattering, in ohm um
mobility_light = 200.0
channel = 100.0
sheet_light = 1 / (density_cm2 * const.e * mobility_light)
sheet_heavy = sheet_light * diffusive_ratio
length_um = channel * 1e-4
ballistic_light = 1e3 / (warm_light * G_UNIT)
ballistic_heavy = 1e3 / (warm_heavy * G_UNIT)
total_light = ballistic_light + sheet_light * length_um
total_heavy = ballistic_heavy + sheet_heavy * length_um
total_ratio = total_heavy / total_light
assert root_ratio < total_ratio < m_heavy / m_light

tilt_loss = 1 - angle_formula(np.radians(10)) / g_light

print(f"light mass, heavy mass (electron masses): {m_light}, {m_heavy}")
print(f"density: {density_cm2:.1e} cm^-2; spin degeneracy: {g}")
print(f"Fermi energy: {fermi * HARTREE:.4f} eV")
print(f"Fermi wavevector, light axis: {kx_f / BOHR:.4f} 1/angstrom")
print(f"Fermi wavevector, heavy axis: {ky_f / BOHR:.4f} 1/angstrom")
print(f"isotropic-band wavevector: {k_iso / BOHR:.4f} 1/angstrom")
print(f"T=0 conductance, light axis: {g_light * G_UNIT:.2f} mS/um")
print(f"T=0 conductance, heavy axis: {g_heavy * G_UNIT:.2f} mS/um")
print(f"T=0 conductance, isotropic band: {g_iso * G_UNIT:.2f} mS/um")
print(f"T=0 resistance per contact, light: {500/(g_light*G_UNIT):.1f} ohm um")
print(f"T=0 resistance per contact, heavy: {500/(g_heavy*G_UNIT):.1f} ohm um")
print(f"square root of mass ratio: {root_ratio:.4f}")
print(f"fourth root of mass ratio: {np.sqrt(root_ratio):.4f}")
print(f"conductance ratio from k sum at 20 K: {cold_ratio:.4f}")
print(f"strip width: {strip_width * BOHR:.0f} angstrom")
print(f"strip modes, current on light axis: {modes_light}")
print(f"strip modes, current on heavy axis: {modes_heavy}")
print(f"strip mode ratio: {modes_light / modes_heavy:.3f}")
print(f"temperature: {temperature:.0f} K; kT: {kt * HARTREE:.4f} eV")
print(f"chemical potential at temperature: {mu * HARTREE:.4f} eV")
print(f"thermal factor, both axes: {thermal_factor:.4f}")
print(f"warm conductance, light axis: {warm_light * G_UNIT:.2f} mS/um")
print(f"warm conductance, heavy axis: {warm_heavy * G_UNIT:.2f} mS/um")
print(f"warm conductance ratio: {warm_light / warm_heavy:.4f}")
print(f"loss for 10 degree misalignment: {100 * tilt_loss:.2f} percent")
print(f"ratio for three valleys turned by 60 deg: {valley_ratio:.3f}")
print(f"step depth: {step_depth * HARTREE:.1f} eV; ratio: {step_ratio:.4f}")
print(f"barrier height above band edge: {barrier * HARTREE:.2f} eV")
print(f"barrier thickness: {thickness * BOHR:.1f} angstrom")
print(f"barrier conductance, light: {barrier_light * G_UNIT:.4f} mS/um")
print(f"barrier conductance, heavy: {barrier_heavy * G_UNIT:.4f} mS/um")
print(f"barrier conductance ratio: {barrier_ratio:.2f}")
print(f"barrier ratio shift, half mesh: {100 * mesh_shift:.4f} percent")
print(f"diffusive conductivity ratio: {diffusive_ratio:.3f}")
print(f"light-axis mobility: {mobility_light:.0f} cm2/Vs")
print(f"channel length: {channel:.0f} angstrom")
print(f"warm ballistic resistance, light: {ballistic_light:.1f} ohm um")
print(f"warm ballistic resistance, heavy: {ballistic_heavy:.1f} ohm um")
print(f"added scattering, light: {sheet_light * length_um:.1f} ohm um")
print(f"added scattering, heavy: {sheet_heavy * length_um:.1f} ohm um")
print(f"total resistance, light: {total_light:.1f} ohm um")
print(f"total resistance, heavy: {total_heavy:.1f} ohm um")
print(f"total conductance ratio with scattering: {total_ratio:.2f}")
print("tests ok")
```

Running it gives:

```
light mass, heavy mass (electron masses): 0.2, 1.2
density: 1.0e+13 cm^-2; spin degeneracy: 2
Fermi energy: 0.0489 eV
Fermi wavevector, light axis: 0.0506 1/angstrom
Fermi wavevector, heavy axis: 0.1241 1/angstrom
isotropic-band wavevector: 0.0793 1/angstrom
T=0 conductance, light axis: 30.60 mS/um
T=0 conductance, heavy axis: 12.49 mS/um
T=0 conductance, isotropic band: 19.55 mS/um
T=0 resistance per contact, light: 16.3 ohm um
T=0 resistance per contact, heavy: 40.0 ohm um
square root of mass ratio: 2.4495
fourth root of mass ratio: 1.5651
conductance ratio from k sum at 20 K: 2.4495
strip width: 3000 angstrom
strip modes, current on light axis: 118
strip modes, current on heavy axis: 48
strip mode ratio: 2.458
temperature: 300 K; kT: 0.0259 eV
chemical potential at temperature: 0.0446 eV
thermal factor, both axes: 0.8689
warm conductance, light axis: 26.59 mS/um
warm conductance, heavy axis: 10.85 mS/um
warm conductance ratio: 2.4495
loss for 10 degree misalignment: 1.26 percent
ratio for three valleys turned by 60 deg: 1.017
step depth: 1.0 eV; ratio: 2.4495
barrier height above band edge: 0.30 eV
barrier thickness: 10.0 angstrom
barrier conductance, light: 5.1108 mS/um
barrier conductance, heavy: 0.1022 mS/um
barrier conductance ratio: 50.02
barrier ratio shift, half mesh: -0.0000 percent
diffusive conductivity ratio: 6.000
light-axis mobility: 200 cm2/Vs
channel length: 100 angstrom
warm ballistic resistance, light: 37.6 ohm um
warm ballistic resistance, heavy: 92.1 ohm um
added scattering, light: 31.2 ohm um
added scattering, heavy: 187.2 ohm um
total resistance, light: 68.8 ohm um
total resistance, heavy: 279.4 ohm um
total conductance ratio with scattering: 4.06
tests ok
```
